\section*{Laporta reduction over finite fields and the two-loop electron anomaly}

\section{The form of the answer}

Take an electron on its mass shell, with momentum $p_1$ before and $p_2$ after absorbing a photon of momentum $q=p_2-p_1$. Lorentz invariance, parity and current conservation leave the two structures $\gamma^\mu F_1(q^2)$ and $i\sigma^{\mu\nu}q_\nu F_2(q^2)/2m$, and the anomaly is $a=F_2(0)$. In QED with a single lepton the mass $m$ is the one scale left at $q=0$, and $a$ is dimensionless, so
\begin{equation}
a=C_1\frac{\alpha}{\pi}+C_2\Big(\frac{\alpha}{\pi}\Big)^2+\dots
\end{equation}
with pure numbers $C_n$. The same argument fixes each scalar loop integral to be a power of $m$ times a function of the dimension $d=4-2\epsilon$. Linear relations among these integrals therefore have coefficients that depend on one variable.

Atomic units are used, $\hbar=m=1$, $c=1/\alpha$, with momenta measured in $mc$, so $p^2=1$ on shell; the scales are $mc^2=510998.95$ eV and $\hbar/mc=3.8615927\times10^{-3}$ \AA. The metric is $(+,-,\dots)$, $[dk]=d^dk/(i\pi^{d/2})$, and $g=e^2/(4\pi)^{d/2}\to\alpha/4\pi$ at $d=4$, where $e$ in the Feynman rules is the dimensionless rationalized coupling, $e^2=4\pi\alpha$.

\section{One loop by hand}

Let $P_1=-k^2$, $x=k+p$, $P_3=1-x^2=-k^2-2k\cdot p$ and $I(a,b)=\int[dk]\,P_1^{-a}P_3^{-b}$. In dimensional regularization a total derivative integrates to zero. For $P=m^2-r^2$ with $\partial r/\partial k=1$ one has $\partial_\mu P^{-a}=2a\,r_\mu P^{-a-1}$. The scalar products follow from the definitions: $2k^2=-2P_1$, $2k\cdot p=P_1-P_3$, $2x\cdot k=-P_1-P_3$, $2x\cdot p=2+P_1-P_3$. Inserting them in $\int\partial\cdot(k\,\dots)=0$, where $\partial\cdot k=d$, and in $\int\partial\cdot(p\,\dots)=0$ gives
\begin{align}
A:\quad&(d-2a-b)\,I(a,b)-b\,I(a-1,b+1)=0,\\
B:\quad&(a-b)\,I(a,b)-a\,I(a+1,b-1)+2b\,I(a,b+1)+b\,I(a-1,b+1)=0.
\end{align}
At $b=0$, $A$ reads $(d-2a)I(a,0)=0$, so these scaleless integrals vanish.

Laporta's method does not solve $A$ and $B$ for general indices. It inserts integer pairs, the seeds, ranks the integrals by complexity, and solves each equation for its highest integral, the pivot. Rank first by the number of denominators, then by $r+s$, where $r$ sums the positive indices and $s$ the moduli of the negative ones: $I(0,1)<I(0,2)<I(-1,2)<I(1,1)<I(1,2)$. With $T=I(0,1)$, seed $(0,1)$ gives
\begin{align}
A:\quad& I(-1,2)=(d-1)\,T,\\
B:\quad& -T+2I(0,2)+(d-1)T=0\ \Rightarrow\ I(0,2)=\tfrac{2-d}{2}\,T,
\end{align}
where the first rule was substituted in the second. Seed $(1,1)$, with $I(2,0)=0$, gives
\begin{equation}
I(1,1)=\frac{I(0,2)}{d-3}=\frac{2-d}{2(d-3)}T,\qquad I(1,2)=-\tfrac12 I(0,2)=\frac{d-2}{4}T .
\end{equation}
$T$ is not a pivot: it is the master integral. One Feynman parameter $u$ on $P_3$ turns the denominator into $u^2-\ell^2$; the Wick-rotated integral $\int[d\ell](\Delta-\ell^2)^{-n}=\Gamma(n-\frac d2)\Delta^{d/2-n}/\Gamma(n)$ and the Beta integral of $u^{d-2a-b-1}(1-u)^{a-1}$ give
\begin{equation}
I(a,b)=\frac{\Gamma(a+b-\frac d2)\,\Gamma(d-2a-b)}{\Gamma(b)\,\Gamma(d-a-b)},\qquad T=\Gamma(1-\tfrac d2).\label{os}
\end{equation}
This yields $I(1,1)=\Gamma(2-\frac d2)/(d-3)$, in agreement with the reduction since $\Gamma(2-\frac d2)=\frac{2-d}{2}T$.

Elimination with symbolic $d$ produces growing rational functions at intermediate steps. Giving $d$ a value modulo a prime $\mathcal P$ keeps each coefficient a bounded integer. Take $f(d)=(2-d)/(2(d-3))$, $d=5$, $\mathcal P=101$. Since $4\cdot76=3\cdot101+1$, the value $-3/4$ appears as $-228+303=75$. To invert this, run Euclid's algorithm on $(101,75)$, keeping $s_i$ with $r_i\equiv75\,s_i$: the pairs $(r,s)$ are $(75,1)$, $(26,-1)$, $(23,3)$, $(3,-4)$. The first remainder below $\sqrt{\mathcal P/2}$ gives $r/s=-3/4$. The fraction is unique among those with numerator and denominator below that bound: two candidates obey $n_1m_2\equiv n_2m_1$ with $|n_1m_2-n_2m_1|<\mathcal P$, so the difference is zero.

The dependence on $d$ is recovered by Thiele's continued fraction $f=c_0+(d-d_0)/(c_1+(d-d_1)/(c_2+\dots))$. A new point starts with $t=f$ and is passed through $t\to(d-d_j)/(t-c_j)$. From $f(2)=0$, $f(4)=-1$, $f(5)=-\frac34$: $c_0=0$, $c_1=2/(-1)=-2$, and for $d=5$ first $t=3/(-\frac34)=-4$, then $c_2=1/(-4+2)=-\frac12$. The point $f(1)=-\frac14$ gives $t=4$ and then $-3/6=c_2$, so the fraction closes on $f=(d-2)/(6-2d)$.

\section{From $g-2$ to one family of integrals}

With vertices $-ie\gamma^\alpha$, electron lines $iS$, $S(r)=(\slashed r-1)^{-1}=-(\slashed r+1)/P$, and photons $-ig_{\alpha\beta}/k^2$ (Feynman gauge), each photon added to an electron line brings $(-ie)^2\,i^2\,(-i)=-ie^2$ and $d^dk/(2\pi)^d=i[dk]/(4\pi)^{d/2}$, in all $g\int[dk]\,/k^2=-g\int[dk]/P_1$. The mass shift is an example. With $\mathrm{tr}\,1=1$ on the open line, $\Sigma=A\slashed p+B$ gives $\delta m=A+B=\mathrm{tr}[(\slashed p+1)\Sigma]$, and $\gamma^\alpha(\slashed x+1)\gamma_\alpha=(2-d)\slashed x+d$, so
\begin{equation}
\frac{\delta m}{g}=(2-d)\big[I(1,1)+\tfrac12T\big]+d\,I(1,1)=-\frac{(d-1)(d-2)}{2(d-3)}\,T .
\end{equation}

Set $p_{2,1}=p\pm q/2$; then $p\cdot q=0$ and $p^2+q^2/4=1$. The Gordon identity, $i\sigma^{\mu\nu}q_\nu/2\to\gamma^\mu-p^\mu$ between spinors, turns the vertex into $(F_1+F_2)\gamma^\mu-F_2\,p^\mu$. Each electron denominator is $k^2+2k\cdot p\pm k\cdot q$, and $\Gamma^\mu=V^\mu+q_\nu T^{\mu\nu}+O(q^2)$ is taken by expanding the integrand. This assumes analyticity at $q^2=0$, which holds at this order, where the nearest cut is the pair threshold. At $q=0$, $(\slashed p+1)\gamma^\mu(\slashed p+1)=2p^\mu(\slashed p+1)$, so both structures act as $p^\mu$ and $F_1=\mathrm{tr}[(\slashed p+1)p_\mu V^\mu]$. The term of $(\slashed p_2+1)\Gamma^\mu(\slashed p_1+1)$ linear in $q\perp p$ is projected by
\begin{equation}
L=\mathrm{tr}\Big\{[\gamma_\mu,\gamma^\perp_\nu]\Big(\tfrac12\gamma^\nu V^\mu(\slashed p+1)-\tfrac12(\slashed p+1)V^\mu\gamma^\nu+(\slashed p+1)T^{\mu\nu}(\slashed p+1)\Big)\Big\},
\end{equation}
with $\gamma^\perp_\nu=\gamma_\nu-p_\nu\slashed p$ and $\gamma^\perp_\nu\gamma^{\perp\nu}=d-1$. For $V^\mu=p^\mu$: $[\slashed p,\gamma^\perp_\nu]=2\slashed p\gamma^\perp_\nu$, the bracket is $\gamma^{\perp\nu}\slashed p$, and $L=2(d-1)$. For $V^\mu=\gamma^\mu$ the terms with $\slashed p$ have an odd number of matrices; $\mathrm{tr}\,\gamma_\mu\gamma^\perp_\nu\gamma^\nu\gamma^\mu=d(d-1)$ and $\mathrm{tr}\,\gamma^\perp_\nu\gamma_\mu\gamma^\nu\gamma^\mu=(2-d)(d-1)$ differ by $2(d-1)^2$, and the two halves contribute equally, so $L=2(d-1)^2$. From $L=2(d-1)^2(F_1+F_2)-2(d-1)F_2$,
\begin{equation}
F_2=\frac{L-2(d-1)^2F_1}{2(d-1)(d-2)} .
\end{equation}

$V^\mu$ comes from a self-energy chain by $S\to S\gamma^\mu S$ on each line in turn. Lines left of that vertex carry $+q/2$, lines right of it $-q/2$, and $S(r+\delta)=S-S\slashed\delta S$ supplies $T^{\mu\nu}$. With $y=l+p$, $z=k+l+p$ the two-loop chains are $\gamma^\alpha S(x)\gamma^\beta S(z)\gamma_\alpha S(y)\gamma_\beta$ (crossed, three vertex diagrams), $\gamma^\alpha S(x)\gamma^\beta S(z)\gamma_\beta S(x)\gamma_\alpha$ (rainbow, three), and the one-loop chain with a polarization loop (one; attaching the external photon to the closed loop cancels between its two orientations by Furry's theorem). For the loop, $(-i/k^2)^2\,i\Pi_{\alpha\beta}$ replaces the photon, that is $g_{\alpha\beta}\to\Pi_{\alpha\beta}/k^2$, and the fermion sign with $\mathrm{tr}\,1=4$ gives
\begin{equation}
\Pi_{\alpha\beta}=-4g\int[dl]\,\frac{z_\alpha y_\beta+y_\alpha z_\beta+g_{\alpha\beta}(1-y\cdot z)}{P_4P_5}.\label{pi}
\end{equation}
Labelling its lines $y$ and $z$, whose difference is $k$, puts all seven diagrams in one family:
\begin{equation}
G(a_1,\dots,a_5)=\int[dk][dl]\prod_{j}P_j^{-a_j},\quad P_2=-l^2,\ P_4=1-y^2,\ P_5=1-z^2 .
\end{equation}
The five products $k^2,l^2,k\cdot p,l\cdot p,k\cdot l$ are linear in the $P_j$; the new ones are $2l\cdot p=P_2-P_4$ and $2k\cdot l=P_3+P_4-P_5$, from $-P_5=-P_3-P_4+2k\cdot l$. Contracted indices are removed by $\gamma^\alpha W\slashed v\gamma_\alpha=2\slashed vW-\gamma^\alpha W\gamma_\alpha\slashed v$, one anticommutation per step; a trace of fourteen matrices was tested against explicit matrices in $d=4$ and $6$. Counting the one-loop counterterm factors, embedded by multiplying with $\int[dl]P_4^{-1}=T$, the amplitude holds 102 integrals with at most two dots (indices beyond one) and $s\le2$.

\section{The algorithm in general}

Write $P_j=m_j^2-r_j^2$ with $\partial r_j/\partial k_i=c_{ji}\in\{0,1\}$, $k_i\in\{k,l\}$. For $v\in\{k,l,p\}$ the derivative rule gives six equations per seed,
\begin{equation}
0=\Big[d\,\delta_{v,k_i}+\sum_j 2a_jc_{ji}\,(r_j\cdot v)\,\mathbf j^+\Big]G(a),
\end{equation}
where $\mathbf j^+$ raises $a_j$ and each $P_n$ in $2r_j\cdot v$ lowers $a_n$. One case is short. For $v=k$, $2z\cdot k=-2P_1+(P_3+P_4-P_5)+(P_1-P_3)=P_4-P_1-P_5$. On $G(1,0,0,1,1)$ the operator $\partial_k\cdot k$ gives
\begin{align}
(d-3)G(1,0,0,1,1)+G(1,0,0,0,2)-G(0,0,0,1,2)&=0,
\end{align}
where $G(1,0,0,0,2)$ vanishes, because after $l\to l-k$ the momentum $k$ appears only in the massless line $P_1$, and $G(0,0,0,1,2)$, with $y$ and $z$ as integration variables, factorizes into $T\,I(0,2)$. Hence $G(1,0,0,1,1)=\frac{2-d}{2(d-3)}T^2$; the full reduction below leaves no master in this three-line sector.

A sector is the set of positive indices. It is nonzero if it holds two of $\{3,4,5\}$ or all of $\{1,2,5\}$; a test on the 32 sectors confirms that the six equations of the corner seed force the corner to zero in the remaining sectors and in no others. The symmetry $k\leftrightarrow l$ swaps $a_1\leftrightarrow a_2$, $a_3\leftrightarrow a_4$, and keeping the lower image leaves 11 sectors. The order is lexicographic in (number of lines, sector, $r+s$, $r$, indices). Seeds are taken in rising order with at most two dots and $s\le2$; the bounds would be raised in any sector that left an integral with dots or negative indices unreduced, but one round sufficed.

Each new equation has the known rules substituted. If it vanishes it is dropped; otherwise it becomes the rule for its highest integral. The stored rows have distinct pivots, so any nonzero vector in their span has a pivot as its highest term and can be lowered further; a vector in the span thus reduces to zero. If a relation $G-\sum c_iM_i=0$ lies in the span of a subset of equations, that subset reduces $G$ to the same $c_i$, because the $M_i$, not being pivots of the full system, are not pivots of the subset. Recording which equations feed each rule therefore prunes the system safely: 472 seeds give 2832 equations, 1361 independent, of which the pruning keeps 296. These suffice for the reduction; the set is not claimed to be minimal.

Four integrals stay unreduced. Two are equal, $G(0,0,1,0,1)=G(0,0,1,1,0)$ by $l\to l-k$, a shift that the equations above do not contain. The masters are
\begin{equation}
T^2=G(0,0,1,1,0),\qquad M=G(1,1,0,0,1),\qquad S=G(0,0,1,1,1).
\end{equation}
That these suffice is shown by the reduction. That they are irreducible is not proved: allowing a third dot in the sectors of $M$ and $S$ leaves them unreduced, which is evidence from a finite seed set.

The pruned system is solved modulo $2^{127}-1$ at random $\epsilon$; 19 samples close all 57 Thiele fractions. The method fails if a sample hits a zero of a pivot coefficient or if a coefficient exceeds $\sqrt{\mathcal P/2}$, so each function was tested at a fresh point modulo $2^{61}-1$. One result is
\begin{equation}
J\equiv G(0,0,2,2,1)=\frac{(d-2)^2(11d-38)}{128(d-4)}T^2+\frac{(d-3)(3d-10)(3d-8)}{64(d-4)}S.\label{J}
\end{equation}
Seven reductions at $d=3.2$, given in the numerical output below, agree with quadrature or Gamma-function forms within $10^{-9}$ of their values.

\section{The masters}

Series below are divided by $\Gamma(1+\epsilon)^2$, so $T^2=1/(\epsilon^2(1-\epsilon)^2)$. In $M$ the two photons form a massless bubble, $\Gamma(2-\frac d2)\Gamma(\frac d2-1)^2/\Gamma(d-2)$ times $(-K^2)^{d/2-2}$ with $K=k+l$ (one Feynman parameter), and the $K$ integral is (\ref{os}) at $a=2-\frac d2$, $b=1$, namely $\Gamma(3-d)\Gamma(2d-5)/\Gamma(\frac{3d}2-3)$. Reducing each argument to $1+n\epsilon$,
\begin{equation}
M=\frac{-(2-4\epsilon)(1-4\epsilon)}{2\epsilon^2(1-2\epsilon)^2(2-3\epsilon)(1-3\epsilon)}\,
\frac{\Gamma(1-\epsilon)^2\Gamma(1+2\epsilon)\Gamma(1-4\epsilon)}{\Gamma(1+\epsilon)\Gamma(1-2\epsilon)\Gamma(1-3\epsilon)} .
\end{equation}
By $\ln\Gamma(1+w)=-\gamma_Ew+\sum_{n\ge2}\zeta_n(-w)^n/n$ the Gamma ratio is $1+\frac{\zeta_2}2(2+4+16-1-4-9)\epsilon^2+\frac{\zeta_3}3(2-8+64+1-8-27)\epsilon^3+\dots=1+\frac{2\pi^2}{3}\epsilon^2+8\zeta_3\epsilon^3+\dots$, so
\begin{equation}
M=-\frac1{2\epsilon^2}-\frac5{4\epsilon}-\frac{11}8-\frac{\pi^2}3+\epsilon\Big(\frac{55}{16}-\frac{5\pi^2}6-4\zeta_3\Big)+\dots
\end{equation}

For $S$ use Schwinger parameters. $\sum x_jP_j$ is a quadratic form in $(k,l)$ with matrix $-A$, $A_{11}=x_1+x_3+x_5$, $A_{22}=x_2+x_4+x_5$, $A_{12}=x_5$, and linear term $-2p\cdot(b_1k+b_2l)$, $b=(x_3+x_5,\,x_4+x_5)$. Completing the square leaves $bA^{-1}b=F/U$ with $U=\det A$ and
\begin{equation}
F=b_1^2A_{22}+b_2^2A_{11}-2b_1b_2x_5=x_2b_1^2+x_1b_2^2+(x_3+x_4)\,b_1b_2 .
\end{equation}
The Gaussian gives $U^{-d/2}$ and the overall scale of the $x_j$ gives $\Gamma(N-d)(F/U)^{d-N}$, $N=\sum a_j$, so the integrand is $\prod x_j^{a_j-1}U^{N-3d/2}F^{d-N}$, with any one $x_j$ set to 1 and prefactor $\Gamma(N-d)/\prod\Gamma(a_j)$. For $J$ it is $x_3x_4U^{-1+3\epsilon}F^{-1-2\epsilon}$, where $U=x_3x_4+x_4x_5+x_3x_5$ and $F=(x_3+x_4)(x_4+x_5)(x_3+x_5)$ are symmetric. Averaging $x_3x_4$ over the three pairs gives $U/3$:
\begin{equation}
J=\frac{\Gamma(1+2\epsilon)}{3}\int\frac{1+\epsilon(3\ln U-2\ln F)+\dots}{F}.
\end{equation}
The logarithm is a sum of three scale-free terms, permutations of $\ln[U/((x_3+x_5)(x_4+x_5))]$, which integrate equally. Put $x_5=1$, $s=1/(1+x_3)$, $t=1/(1+x_4)$. Then $U=(1-st)/st$, the logarithm is $\ln(1-st)$, $x_3+x_4=(s+t-2st)/st$, and the measure becomes $ds\,dt/(s+t-2st)$ on the unit square. With $w=st$ fixed,
\begin{equation}
\int_w^1\frac{ds}{(s-w)^2+w(1-w)}=\frac{\theta}{\sin\theta\cos\theta},\qquad w=\cos^2\theta ,
\end{equation}
and $|dw|=2\sin\theta\cos\theta\,d\theta$ leaves $2\theta\,d\theta$ on $[0,\pi/2]$. The leading term is $\frac13\cdot\frac{\pi^2}4$. For the next, $\ln\sin\theta=-\ln2-\sum_n\cos(2n\theta)/n$ and $\int_0^{\pi/2}\theta\cos2n\theta\,d\theta=((-1)^n-1)/4n^2$ give $\int\theta\ln\sin\theta\,d\theta=-\frac{\pi^2}8\ln2+\frac12\cdot\frac78\zeta_3$. As $\Gamma(1+2\epsilon)/\Gamma(1+\epsilon)^2=1+O(\epsilon^2)$,
\begin{equation}
J=\frac{\pi^2}{12}+\epsilon K_1+O(\epsilon^2),\qquad K_1=\frac74\zeta_3-\frac{\pi^2}2\ln2=-1.316944651,
\end{equation}
and quadrature of the unsymmetrized integrand gives the same digits. In (\ref{J}) the coefficient of $S$ is $-(1-2\epsilon)(1-3\epsilon)(2-3\epsilon)/32\epsilon$, with inverse $-16\epsilon(1+\frac{13}2\epsilon+\dots)$; the $T^2$ term supplies the rational parts:
\begin{equation}
S=-\frac3{2\epsilon^2}-\frac{17}{4\epsilon}-\frac{59}8-\epsilon\Big(\frac{65}{16}+\frac{4\pi^2}3\Big)+\epsilon^2\Big(\frac{1117}{32}-\frac{26\pi^2}3-28\zeta_3+8\pi^2\ln2\Big)+\dots
\end{equation}
With these series the reduction of the five-line integral has no poles and gives $G(1,1,1,1,1)=\pi^2\ln2-\frac32\zeta_3=5.038003$ at $d=4$; four-dimensional quadrature gives $5.037997$.

\section{Renormalization and the sum}

Three substitutions express the bare result by physical parameters. The bare mass is $1-\delta m$, so $S\to S-\delta m\,SS$ in the one-loop chain. The Ward identity fixes $F_1=1$ after multiplication by $Z_2$, so $Z_2=1/F_1$. The charge obeys $e_0^2=e^2(1-\Pi(0))$ with $\Pi_{\alpha\beta}=(k^2g_{\alpha\beta}-k_\alpha k_\beta)\Pi$. In (\ref{pi}) put $y=\ell-uk$, $z=\ell+(1-u)k$; the $k_\alpha k_\beta$ term of the numerator is $-2u(1-u)$, so
\begin{equation}
\Pi(k^2)=-8g\,\Gamma(\epsilon)\int_0^1du\,u(1-u)\,[1-u(1-u)k^2]^{-\epsilon},\qquad\Pi(0)=-\tfrac43g\,\Gamma(\epsilon).
\end{equation}
The reduced one-loop factors, with $T=1/(\epsilon(\epsilon-1))$ per $\Gamma(1+\epsilon)$, are $F_2^{(1)}=2g\frac{1+2\epsilon}{1-2\epsilon}$, $F_1^{(1)}=\delta m=g\frac{3-2\epsilon}{\epsilon(1-2\epsilon)}$ (the equality is a tested result of the reduction), and $4g(1+\epsilon)$ for the mass insertion. The first gives $2g=\alpha/2\pi$, $C_1=\frac12$. Since $g^2=(\alpha/\pi)^2/16$, the contributions to $C_2$ are
\begin{align}
\text{crossed}&=\tfrac1{4\epsilon}-\tfrac58+\tfrac{5\pi^2}{12}-\tfrac{\pi^2}2\ln2+\tfrac34\zeta_3,&\text{rainbow}&=\tfrac7{8\epsilon}+\tfrac{39}{16},\\
\text{mass}&=-\tfrac{3+7\epsilon}{4\epsilon},&Z_2&=-\tfrac{3+16\epsilon}{8\epsilon},\\
\text{loop}&=-\tfrac1{6\epsilon}+\tfrac{95}{36}-\tfrac{\pi^2}3,&\text{charge}&=\tfrac{1+4\epsilon}{6\epsilon}.
\end{align}
The counterterms are products, for instance $-\frac1{16}\cdot\frac{3+4\epsilon}{\epsilon}\cdot2(1+4\epsilon)$ for $Z_2$; their finite parts come from $O(\epsilon)$ terms multiplying poles. The split among classes refers to Feynman gauge and to the $\Gamma(1+\epsilon)^2$ normalization. In this gauge the rainbow class is rational through $\epsilon^0$.

The photonic poles cancel, $\frac14+\frac78-\frac34-\frac38=0$, and $(-10+39-28-32)/16=-\frac{31}{16}$, giving $-0.344166387$. The loop part is $\frac{119}{36}-\frac{\pi^2}3=0.015687422$. It was tested against $\int_0^1dx\,(1-x)\,2\!\int_0^1du\,u(1-u)\ln[1+u(1-u)x^2/(1-x)]$, which folds $\Pi(k^2)-\Pi(0)$ at $k^2=-x^2/(1-x)$ into the one-loop vertex; that representation is not derived here and serves as a check. The sum is
\begin{equation}
C_2=\frac{197}{144}+\frac{\pi^2}{12}-\frac{\pi^2}2\ln2+\frac34\zeta_3=-0.328478966 .
\end{equation}
The printed total coefficients show where each term arises. At $d=4$ the polynomial in the coefficient of $S$ equals $-48$, so that coefficient starts at $48/(32\cdot(-2)\cdot4\epsilon^2\cdot3)=-1/16\epsilon^2$; the polynomial for $M$ equals $-24$, giving $-24/(16\cdot(-2\epsilon)\cdot3)=1/4\epsilon$. The $\pi^2/\epsilon$ terms cancel, $\frac{\pi^2}{12}-\frac{\pi^2}{12}$; the logarithm is $-\frac1{16}\cdot8\pi^2\ln2$, from $S$; and $\zeta_3$ has $\frac{28}{16}-1=\frac34$. The double pole is why $S$ is needed to $\epsilon^2$, while $J$ enters with $1/\epsilon$ and its $\epsilon^2$ term drops out.

\section{Numbers}

With $\alpha/\pi=2.322819464\times10^{-3}$, $a_1=1.161409732\times10^{-3}$ and $a_2=-0.328478966\,(\alpha/\pi)^2=-1.772305\times10^{-6}$, so $a_1+a_2=1.159637427\times10^{-3}$. A free electron spin in $B=1$ T has the flip energy $2\mu_BB(1+a)$. With $\mu_B=5.788381798\times10^{-5}$ eV/T the Dirac value is $1.157676360\times10^{-4}$ eV, the one-loop shift $+1.344537\times10^{-7}$ eV and the two-loop shift $-2.051756\times10^{-10}$ eV, in total $1.159019\times10^{-4}$ eV.

This omits three and more loops, heavier leptons, hadronic and weak terms. The CODATA anomaly gives $(a-a_1)/(\alpha/\pi)^2=-0.3257$, which exceeds $C_2$ by $0.0027$, about $1.2\,\alpha/\pi$, the size of a three-loop term with a coefficient of order one. It corresponds to $1.5\times10^{-8}$ in $a$, which is why the total is cut at seven figures. The comparison is one of consistency, since the adjusted $\alpha$ itself relies on QED theory. A second lepton in the loop gives $P_4$ and $P_5$ a different mass; the dimensional argument then allows a function of the mass ratio, and the three masters found here do not cover that diagram.

\section*{Computed values}
\begin{verbatim}
nonzero sectors modulo k<->l: 11 ; integrals in amplitude: 102
max dots, max rank in amplitude: 2 2
seed rounds 1 ; seeds 472 ; equations 2832
independent equations 1361 ; after pruning 296
unreduced: (0, 0, 1, 1, 0) (0, 0, 1, 0, 1) (1, 1, 0, 0, 1) (0, 0, 1, 1, 1)
samples in e: 19 ; functions reconstructed and checked mod 2^61-1: 57
G(0,0,2,1,1): coefficient of T2 = -(d - 2)**2/(16*(d - 3))
G(0,0,2,1,1): coefficient of S = -(3*d - 8)/8
G(0,0,2,2,1): coefficient of T2 = (d - 2)**2*(11*d - 38)/(128*(d - 4))
G(0,0,2,2,1): coefficient of S = (d - 3)*(3*d - 10)*(3*d - 8)/(64*(d - 4))
G(1,0,0,2,2): coefficient of T2 = -(d - 4)**2*(d - 2)/(8*(d - 5))
G(1,1,1,1,1): coefficient of T2 = 3*(d - 2)**2*(5*d - 18)/(32*(d - 4)**2*(d - 3))
G(1,1,1,1,1): coefficient of M = (3*d - 10)*(3*d - 8)/(8*(d - 4)*(2*d - 7))
G(1,1,1,1,1): coefficient of S = (3*d - 10)*(3*d - 8)/(16*(d - 4)**2)
d=3.2: T2, M, S = 13.667310449 -29.710133218 -46.956112907
d=3.2: G(0,0,2,1,1) reduced 3.240932879 direct 3.240932879
d=3.2: G(0,0,2,2,1) reduced 0.420760067 direct 0.420760067
d=3.2: G(0,0,3,1,1) reduced 0.923011128 direct 0.923011128
d=3.2: G(1,0,0,2,2) reduced 0.728923224 direct 0.728923224
d=3.2: G(2,1,0,0,2) reduced 0.396135110 direct 0.396135110
d=3.2: G(-1,1,2,2,0) reduced 9.020424896 direct 9.020424896
d=3.2: G(1,2,3,1,0) reduced -0.212602607 direct -0.212602607
J0 quadrature 0.822467033 closed 0.822467033; K1 quadrature -1.316944651 closed -1.316944651
M series: {-2: -1/2, -1: -5/4, 0: -pi**2/3 - 11/8, 1: -5*pi**2/6 - 4*zeta(3) + 55/16}
S series: {-2: -3/2, -1: -17/4, 0: -59/8, 1: -4*pi**2/3 - 65/16, 2: -26*pi**2/3 - 28*zeta(3) + 1117/32 + 8*pi**2*log(2)}
G(1,1,1,1,1), d=4: -3*zeta(3)/2 + pi**2*log(2) = 5.038003; quadrature 5.037997
box cut at ln x = 14.4, step 0.8: missing 0.01516; soft-photon tail 0.01536
one loop, units g*T: dm=F1 = -(d - 2)*(d - 1)/(2*(d - 3)) ; F2 = -(d - 5)*(d - 4)*(d - 2)/(2*(d - 3)) ; mass insertion F2 = -(d - 6)*(d - 4)*(d - 2)/2
crossed in (alpha/pi)^2: {-1: 1/4, 0: -pi**2*log(2)/2 - 5/8 + 3*zeta(3)/4 + 5*pi**2/12}
rainbow in (alpha/pi)^2: {-1: 7/8, 0: 39/16}
mass ct in (alpha/pi)^2: {-1: -3/4, 0: -7/4}
Z2 in (alpha/pi)^2: {-1: -3/8, 0: -2}
VP bare in (alpha/pi)^2: {-1: -1/6, 0: 95/36 - pi**2/3}
charge ct in (alpha/pi)^2: {-1: 1/6, 0: 2/3}
total coefficient of T2 = (d - 2)*(3*d**10 - 125*d**9 + 2399*d**8 - 27864*d**7 + 215634*d**6 - 1152840*d**5 + 4279092*d**4 - 10819225*d**3 + 17751898*d**2 - 17021868*d + 7236216)/(192*(d - 6)*(d - 5)*(d - 4)**2*(d - 3)**2*(d - 1))
total coefficient of M = (2*d**6 - 53*d**5 + 557*d**4 - 3005*d**3 + 8828*d**2 - 13450*d + 8336)/(16*(d - 4)*(d - 3)*(d - 1))
total coefficient of S = -(2*d**7 - 73*d**6 + 1068*d**5 - 8210*d**4 + 36011*d**3 - 90380*d**2 + 120348*d - 65696)/(32*(d - 6)*(d - 4)**2*(d - 1))
photonic: -pi**2*log(2)/2 - 31/16 + 3*zeta(3)/4 + 5*pi**2/12 = -0.344166387
VP: 119/36 - pi**2/3 = 0.015687422; parameter integral 0.015687422
C2: -pi**2*log(2)/2 + pi**2/12 + 3*zeta(3)/4 + 197/144 = -0.328478966
1/alpha = 137.035999; alpha/pi = 2.322819464e-03
mc^2 = 510998.95 eV; hbar/mc = 3.8615927e-03 angstrom
a1 = 1.161409732e-03; a2 = -1.772305e-06; a1+a2 = 1.159637427e-03
(CODATA a - a1)/(alpha/pi)^2 = -0.3257; minus C2 = 0.0027
B = 1.0 T; muB = 5.788381798e-05 eV/T; Dirac splitting = 1.157676360e-04 eV
shift one loop = 1.344537e-07 eV; two loops = -2.051756e-10 eV
spin-flip energy through two loops = 1.159018844e-04 eV
\end{verbatim}
